# When the Photoluminescence Slope Gives the Carrier Temperature

A semiconductor film holds electrons and holes at 600 K. Its photoluminescence falls nearly exponentially at high photon energy, and a straight line through the logarithm of the signal is read as $-E/k_BT$. In the model film treated below, 100 nm thick, a fit over the fixed window 1.50–1.60 eV gives 776 K at a carrier density of $10^{16}$ cm$^{-3}$ and 1378 K at $3\times10^{18}$ cm$^{-3}$. In the dense film this window begins close to the emission peak, where the logarithm is visibly curved, so the second value belongs to the chosen window and not to an exponential tail. If density falls during a cooling experiment on such a thin film, part of the apparent cooling is then a change of bias.

One might caution that the slope equals the inverse temperature only when absorption varies weakly and occupations are nondegenerate. The caution points at two real errors, but its "only when" is false. The same dense carriers in an opaque film give a fitted temperature of 600 K, although the electrons are degenerate and the absorption coefficient varies as before.

## The model and its emission

The algebra uses atomic units and $\beta=1/(k_BT)$. Photon energy is $E$, the gap is $E_g$, and $x=E-E_g$. The signal $I(E)$ is the number of photons per unit energy interval. The bands are isotropic and parabolic with masses $m_e$ and $m_h$, the momentum matrix element is constant, and the refractive index $\eta$ is constant. Until stated otherwise, electrons and holes share one temperature.

The photon carries negligible momentum, so the electron and hole have the same wave number $k$:

$$x=\frac{k^2}{2m_e}+\frac{k^2}{2m_h}=\frac{k^2}{2m_r},\qquad \frac1{m_r}=\frac1{m_e}+\frac1{m_h}.$$

The electron therefore receives $r_ex$ and the hole $r_hx$, with $r_e=m_r/m_e$, $r_h=m_r/m_h$ and $r_e+r_h=1$. Their occupations are

$$f_e=\frac1{e^{\beta(r_ex-\mu_e)}+1},\qquad f_h=\frac1{e^{\beta(r_hx-\mu_h)}+1}.$$

Each quasi-Fermi energy is measured from its band edge into the band.

Absorption needs a filled valence state and an empty conduction state, with probability $(1-f_h)(1-f_e)$. Stimulated emission needs an electron and a hole, with probability $f_ef_h$. Both have the same rate coefficient, so the net absorption coefficient is

$$\alpha=\alpha_0[(1-f_e)(1-f_h)-f_ef_h]=\alpha_0(1-f_e-f_h),$$

where $\alpha_0$ belongs to the unexcited film.

Spontaneous emission into one photon mode has this same coefficient times $f_ef_h$. A photon travels at $c/\eta$, so the coefficient is $c\alpha_0/\eta$ per unit time. With two polarizations, the number of modes per volume below wave number $q=\eta E/c$ is $q^3/(3\pi^2)$. Its energy derivative is $\eta^3E^2/(\pi^2c^3)$. The product is the emission rate per volume and energy:

$$R=\frac{\eta^2E^2}{\pi^2c^2}\,\alpha_0f_ef_h. \tag{1}$$

The squared vector potential of one photon varies as $1/E$, and the number of pair states per energy varies as $k^2\,dk/dE\propto k\propto\sqrt x$. Hence

$$\alpha_0=C\frac{\sqrt x}{E},\qquad L\equiv\frac{d\ln\alpha_0}{dE}=\frac1{2x}-\frac1E. \tag{2}$$

## The thin-film error, by hand

Take $E_g=1.42$ eV, $m_e=0.067$ and $m_h=0.50$ free-electron masses. These are rough typical values in the regime of GaAs. They give $r_e=0.8818$ and $r_h=0.1182$. At 600 K, $k_BT=0.0517$ eV and $\beta=19.341$ eV$^{-1}$. The fit runs from 1.50 to 1.60 eV.

Begin with dilute carriers and a film so thin that no photon is reabsorbed. Then $f_ef_h\propto e^{-\beta(r_e+r_h)x}=e^{-\beta x}$, and (1) and (2) give

$$I\propto E\sqrt x\,e^{-\beta x},\qquad s\equiv-\frac{d\ln I}{dE}=\beta-\frac1{2x}-\frac1E. \tag{3}$$

The rising prefactor flattens the spectrum, so the apparent temperature $1/(k_Bs)$ is too high.

A fit over a window averages this slope. For $y=\ln I$, a window $[a,b]$ of width $W=b-a$ and centre $\bar E$, uniform least squares gives

$$g=\frac{\int_a^b(E-\bar E)\,y\,dE}{\int_a^b(E-\bar E)^2dE}
=\frac{12}{W^3}\int_a^b(E-\bar E)\,y\,dE.$$

Set $P=(E-a)(b-E)/2$. Then $P'=\bar E-E$, and $P$ vanishes at both ends. Integration by parts yields

$$g=-\frac{12}{W^3}\int_a^bP'y\,dE=\frac{6}{W^3}\int_a^b(E-a)(b-E)\,y'\,dE. \tag{4}$$

The weight integrates to one because $\int_a^b(E-a)(b-E)dE=W^3/6$. The middle of the window counts most.

To average $1/u$, expand $(u-a)(b-u)/u=a+b-u-ab/u$ and integrate:

$$\left\langle\frac1u\right\rangle=\frac6{(b-a)^3}\left[\frac{b^2-a^2}{2}-ab\ln\frac ba\right]. \tag{5}$$

For $u=x$, the limits are 0.08 and 0.18 eV. The bracket is $0.0130000-0.0116774=0.0013226$ eV$^2$, so $\langle1/x\rangle=7.936$ eV$^{-1}$. For $u=E$, (5) gives 0.645 eV$^{-1}$. Thus

$$s_{\rm fit}=19.341-\frac{7.936}{2}-0.645=14.728\ \text{eV}^{-1},$$

$$T_{\rm fit}=600\ \text{K}\times\frac{19.341}{14.728}=788\ \text{K}.$$

The error is 31% of the true temperature, with nondegenerate carriers and a noiseless spectrum. Weak reabsorption in the 100 nm film lowers the fitted value to 776 K.

At $3\times10^{18}$ cm$^{-3}$ a second error joins the first. The quasi-Fermi energies are $\mu_e=0.0892$ eV and $\mu_h=-0.1076$ eV. At 1.55 eV, $f_e=0.379$ and $f_h=0.085$. A Fermi function falls more slowly than an exponential:

$$-\frac{d\ln f_e}{dE}=\beta r_e(1-f_e),\qquad
-\frac{d\ln f_h}{dE}=\beta r_h(1-f_h). \tag{6}$$

Their sum is $\beta(1-F)$, where $F=r_ef_e+r_hf_h$. Here $F=0.8818\times0.379+0.1182\times0.085=0.344$, a loss of about a third of the thermal slope. The thin-film fit gives 1451 K. A direct sum over electron-hole pairs on a three-dimensional momentum grid, which assumes no joint density formula, gives the same value to within a few kelvin: 1447 to 1453 K as the mesh and the energy binning are varied.

## The correct general statement

Let a uniformly excited film have thickness $d$, and observe emission along its normal, without reflections. Define

$$\tau=\alpha d,\quad w=\frac{\tau}{e^\tau-1},\quad
N=\frac1{e^{\beta(E-\mu)}-1},\quad \mu=E_g+\mu_e+\mu_h.$$

Then

$$\boxed{s=\beta\,[1-wF+(1-w)N]-\frac2E-wL.} \tag{7}$$

The slope equals $\beta$ at a given energy if and only if

$$\beta[(1-w)N-wF]=\frac2E+wL. \tag{8}$$

It is sufficient for a small relative error that each side of (8) be small in magnitude compared with $\beta$. It is not necessary, because the two sides can be appreciable and equal. Nor is slowly varying absorption sufficient for dilute carriers: the factor $E^2$, from the density of photon modes, must also vary slowly on the scale $k_BT$.

## Proof

Let $J(z)$ be the photon flux along the normal, per energy and solid angle. Emission adds to it and net absorption removes it:

$$\frac{dJ}{dz}=\frac R{4\pi}-\alpha J,\qquad J(0)=0.$$

Since $R$ and $\alpha$ do not depend on $z$,

$$J(d)=\frac R{4\pi}\,\frac{1-e^{-\alpha d}}\alpha. \tag{9}$$

Refraction at the exit changes the solid angle by a constant factor, which does not affect the slope.

Now write $u=e^{\beta(r_ex-\mu_e)}$ and $v=e^{\beta(r_hx-\mu_h)}$. Then $f_ef_h=1/[(1+u)(1+v)]$, and

$$1-f_e-f_h=\frac{(1+u)(1+v)-(1+v)-(1+u)}{(1+u)(1+v)}=(uv-1)f_ef_h.$$

Because $r_e+r_h=1$, the product $uv$ is $e^{\beta(x-\mu_e-\mu_h)}=e^{\beta(E-\mu)}$. Therefore

$$f_ef_h=(1-f_e-f_h)N. \tag{10}$$

Inserting (1) and (10) in (9) cancels the net absorption in the denominator:

$$I\propto E^2A N,\qquad A=1-e^{-\tau}. \tag{11}$$

Here $A$ is the single-pass absorptivity of the excited film.

Differentiate the three factors. The first gives $d\ln E^2/dE=2/E$. The second gives

$$\frac{d\ln N}{dE}=-\beta\frac{e^{\beta(E-\mu)}}{e^{\beta(E-\mu)}-1}=-\beta(1+N).$$

For the third,

$$\frac{d\ln A}{dE}=\frac{e^{-\tau}}{1-e^{-\tau}}\frac{d\tau}{dE}
=w\,\frac1\tau\frac{d\tau}{dE}.$$

The relative change of $\tau$ has two parts, $L$ from $\alpha_0$ and one from the occupations. By (10), $1-f_e-f_h=f_ef_h/N$. With (6), the second part is

$$-\beta(1-F)+\beta(1+N)=\beta(F+N).$$

Collecting all terms with the minus sign in $s$,

$$s=\beta(1+N)-\frac2E-w[L+\beta(F+N)],$$

which is (7) after the terms in $N$ are combined. $\square$

The result also holds with optical gain, where $E<\mu$ and $\tau<0$. At $E=\mu$, $N$ diverges while $w\to1$. Since $1-w\approx\tau/2$ and $N\tau=\alpha_0d\,f_ef_h$ by (10), $(1-w)N$ tends to the finite value $\alpha_0d\,f_ef_h/2$.

## Thin and opaque limits

For a thin film, $\tau\to0$ and $w\to1$. Equations (7) and (2) give

$$s=\beta(1-F)-\frac1{2x}-\frac1E. \tag{12}$$

Both errors now raise the apparent temperature.

For an opaque film with positive absorption, $\tau\to\infty$ and $w\to0$:

$$s=\beta(1+N)-\frac2E. \tag{13}$$

The slope of $\alpha_0$ has disappeared, since every photon incident along the normal would be absorbed at any energy in the window. The occupation error has changed sign. State filling reduces net absorption more strongly at low energy, so low-energy photons escape from a greater depth. This adds low-energy signal and steepens the spectrum.

The table holds the temperature, window and $\alpha_0$ fixed, with $\alpha_0=0.0015$ nm$^{-1}$ at 1.55 eV. The middle columns are window averages of the changes to the slope, in eV$^{-1}$: the occupation term, $-2/E$, and $-wL$.

| density (cm$^{-3}$), $d$ (nm) | occupation | modes | absorption | $T_{\rm fit}$ (K) |
|---|---:|---:|---:|---:|
| $10^{16}$, 100 | −0.02 | −1.29 | −3.09 | 776 |
| $10^{16}$, 2000 | −0.00 | −1.29 | −0.55 | 663 |
| $10^{16}$, 20000 | +0.00 | −1.29 | −0.00 | 643 |
| $3\times10^{18}$, 100 | −6.43 | −1.29 | −3.20 | 1378 |
| $3\times10^{18}$, 2000 | −2.22 | −1.29 | −1.44 | 807 |
| $3\times10^{18}$, 20000 | +1.30 | −1.29 | −0.00 | 600 |

For the dense 100 nm film the sum is $19.34-6.43-1.29-3.20=8.42$ eV$^{-1}$, hence $600\times19.34/8.42=1378$ K. This is an average over a strongly curved spectrum: by (7), the local slope rises from about 2.5 eV$^{-1}$ at 1.50 eV to 12.6 eV$^{-1}$ at 1.60 eV. Such curvature in a measured spectrum is a warning that the window lies too low for a straight-line fit.

The last row is the counter-example to "only when". Its occupation and mode terms nearly cancel in the window average, though not at each energy: the local slope is steeper than $\beta$ at the low end of the window and flatter at the high end. Locally, (13) gives $s=\beta$ where $\beta N=2/E$. This occurs at 1.545 eV, where the electron occupation is 0.40. The agreement is an accident of these parameters and does not certify the fit. The third row shows the other side: with dilute carriers and no absorption term, the photon-mode factor alone leaves an error of 43 K.

## What can be corrected

For dilute carriers, divide the signal by $E^2A_0$, where $A_0=1-e^{-\alpha_0d}$ is the absorptivity of the unexcited film. By (11), this leaves $N$ when bleaching is negligible, and $N\approx e^{-\beta(E-\mu)}$. In the 100 nm film the fitted temperature becomes 600.5 K at low density. At high density it is still 907 K, because $A_0$ ignores state filling.

Dividing by $E^2A$, with the absorptivity of the excited film, leaves $N$ at any density. A straight-line fit to $\ln N$ has local slope $\beta(1+N)$, which is too steep for $E>\mu$. The dense film now reads 562 K: the error has changed sign.

If the signal is calibrated absolutely, $N$ itself is known, and its definition gives

$$\ln\left(1+\frac1N\right)=\beta(E-\mu). \tag{14}$$

This is a straight line even for degenerate carriers. It recovers 600 K at both densities, and its intercept gives $\mu$. It requires the absolute signal and the excited absorptivity at the same instant, and a common carrier temperature.

Moving the window upward is a partial cure. In the nondegenerate tail, the electron part of $F$ falls as $e^{-\beta r_ex}$, a factor of 5.5 per 0.1 eV here. The hole part falls as $e^{-\beta r_hx}$, only a factor of 1.26, because the heavy hole receives little energy. The prefactor error falls algebraically. In the dense 100 nm film, successive windows give:

- 1.50–1.60 eV: 1378 K, relative signal 1.
- 1.60–1.70 eV: 781 K, relative signal 0.29.
- 1.70–1.80 eV: 687 K, relative signal 0.058.

The signals are taken at the window centres. In GaAs itself, the last window would also contain transitions from the split-off valence band, which begin near 1.76 eV and are absent from this model. Even for dilute carriers in a thin film, the local error falls to 10% only at $x=0.41$ eV, about $8k_BT$ above the gap.

## Unequal temperatures

If electrons and holes have inverse temperatures $\beta_e$ and $\beta_h$, (10) no longer holds. The thin-film slope still follows from (1) and (6), with each carrier given its own temperature:

$$s=r_e\beta_e(1-f_e)+r_h\beta_h(1-f_h)-\frac1{2x}-\frac1E.$$

A dilute spectrum thus contains a mean inverse temperature weighted by energy shares. With these masses, the electron supplies 88% of the weight. Cooling only the holes to 300 K adds $0.1182\times19.34=2.29$ eV$^{-1}$ to the dilute slope and lowers the 100 nm reading by 103 K.

## Beside a real film

The gap, masses and absorption strength are of the size found in GaAs near room temperature, but the film is idealized. Uniform excitation is least realistic at 20000 nm, since the dark absorption length at 1.55 eV is $1/0.0015\approx670$ nm. That case is a limit, not a proposed sample. Real films also have reflecting surfaces, interacting carriers and more complicated bands. The following rough estimates change one feature of the 100 nm model at a time. Each pair is the shift of the fitted temperature at low and high density, from 776 and 1378 K:

- Free-standing slab in air with index 3.6, including interference: +124 and +444 K.
- Unscreened electron-hole attraction, Rydberg 0.004 eV: −79 and −239 K. Screening weakens this at high density.
- Gap narrowing of 0.03 eV at high density, scaled as the cube root of density: −7 and −325 K.
- Cooling towards 300 K with a 2 ps time constant, collected for the first 1 ps: −108 and −192 K.
- Conduction-band nonparabolicity of $a=0.6$ eV$^{-1}$, with the matrix element held constant: +52 and −4 K. The band mixing behind nonparabolicity also weakens the matrix element. A Kane-type factor $(1+a\varepsilon)/(1+2a\varepsilon)$, with $\varepsilon$ the electron energy, changes the pair to about +29 and −68 K.
- Light holes of mass 0.08: below 5 K in magnitude at both densities. The high-density value lies near a change of sign: the shift is about +12 K at $2\times10^{18}$ and −69 K at $4\times10^{18}$ cm$^{-3}$.
- L valleys 0.29–0.31 eV above the conduction edge, with total density-of-states mass 0.56: about 0 and −120 to −160 K. At 600 K they take 11–15% of the electrons of the dense film and lower $\mu_e$.
- Gaussian broadening of standard deviation 0.01 eV: +4 and +20 K.

The shifts are not additive corrections. The cooling entry partly reflects a real fall in temperature, to 482 K by the end of the collection time. Interference is the largest entry at both densities. This holds for the free-standing slab only. Its size and even its sign depend on the film thickness, with a reversal near 110 nm, and on a substrate of index 3.4 it shrinks to about +3 and +16 K. A measured absorptivity is therefore preferable to the single-pass formula.

An equal change of slope shifts the reading of the dense film more, because $T_{\rm fit}=1/(k_Bs)$ implies $\delta T_{\rm fit}\approx-T_{\rm fit}\,\delta s/s$. A slope error of 1 eV$^{-1}$ costs about 52 K at low density and 164 K at high density, to first order.

The recording convention matters too. Since $\lambda=2\pi c/E$, counts per wavelength equal counts per energy times $E^2/(2\pi c)$. Fitting them without conversion removes another $2/E$ from the slope and raises the two readings by 73 and 250 K. The main values are in the numerical output below.

## Table of computed values

```
gap 1.42 eV; masses e 0.067, h 0.50 m0
energy shares: electron 0.8818, hole 0.1182
true T 600 K; kT 0.05170 eV; beta 19.341 1/eV
alpha0 at 1.55 eV: 0.0015 1/nm
fit window 1.50 to 1.60 eV
n 1e+16 cm^-3: mu_e -0.2487, mu_h -0.4047 eV
  at 1.55 eV: f_e 0.00089, f_h 0.00030
n 3e+18 cm^-3: mu_e 0.0892, mu_h -0.1076 eV
  at 1.55 eV: f_e 0.37940, f_h 0.08479
pair sum, high n, thin: T_fit 1451.5 K; formula 1451.4 K
slope changes in 1/eV: occupation, E^2, absorption; fitted T
n 1e+16 cm^-3, d 100 nm: -0.016, -1.291, -3.085; 776.2 K
n 1e+16 cm^-3, d 2000 nm: -0.003, -1.291, -0.553; 663.3 K
n 1e+16 cm^-3, d 20000 nm: +0.000, -1.291, -0.000; 642.9 K
n 3e+18 cm^-3, d 100 nm: -6.434, -1.291, -3.197; 1378.4 K
n 3e+18 cm^-3, d 2000 nm: -2.223, -1.291, -1.441; 806.7 K
n 3e+18 cm^-3, d 20000 nm: +1.297, -1.291, -0.000; 599.8 K
fit means: 1/x 7.9356, 1/E 0.6453 1/eV
dilute thin hand estimate: 787.9 K
dilute thin bias is 10 percent at x 0.412 eV
opaque, high n: slope = beta at 1.5447 eV, f_e 0.401
corrected, n 1e+16 cm^-3: dark A 600.5 K
  excited A 600.0 K; absolute 600.0 K
corrected, n 3e+18 cm^-3: dark A 907.0 K
  excited A 562.3 K; absolute 600.0 K
window 1.50-1.60 eV: 1378.4 K, signal 1.0000
  occupation -6.434, prefactor -4.488 1/eV
window 1.60-1.70 eV: 780.7 K, signal 0.2911
  occupation -1.795, prefactor -2.683 1/eV
window 1.70-1.80 eV: 686.8 K, signal 0.0579
  occupation -0.440, prefactor -2.004 1/eV
neglected effects: shift of fitted T in K, low n / high n
Coulomb, Rydberg 0.004 eV: -79.2 / -238.7
nonparabolicity 0.6 1/eV: +51.8 / -4.3
light holes 0.08 m0: +0.1 / -4.5
holes at 300 K: -102.8 / -231.3
gap narrowing 0.03 eV at high n: -6.8 / -324.6
cooling to 300 K, 2 ps, gate 1 ps: -107.7 / -192.2
Gaussian width 0.01 eV: +3.9 / +20.2
slab interference, index 3.6: +123.5 / +444.3
counts per wavelength: +73.3 / +249.5
```
